**Bond counting, slip energies and stacking faults on silicon {111}**

The program compares a shuffle cut (wide gap, equal to the bond length $d$) with a glide cut (narrow gap, $d/3$), using the Stillinger-Weber potential; $\gamma$ is the fault energy per area, $b_p$ the partial Burgers length, $\mu$ the shear modulus and $\nu$ the Poisson ratio. It asserts from atomic coordinates that the cuts sever one and three bonds per surface atom, and that a slip $a/6\langle112\rangle$ in the correct sense restores three bonds on the glide cut and none on the shuffle cut. It also asserts that the glide fault keeps its first two neighbour shells, has two eclipsed bond layers and costs zero energy in this first-neighbour model. Sixteen searches per cut find no low-energy shuffle state except the perfect crystal, while the glide cut has the fault as well. The relaxed barriers are 0.87 J/m² for perfect shuffle slip and 3.09 J/m² for partial glide slip, and the shuffle hollows cost 1.01 and 1.10 J/m². A Hartree-Fock torsion energy for disilane puts the missing glide fault energy near 0.12 J/m². The elastic force between partials is checked against a numerically differentiated displacement field, and gives a screw ribbon 2.0 nm wide for that estimate and 4.6 nm for a rough measured fault energy of 0.05 J/m².

## Numerical check

```python
"""Silicon {111} slip: shuffle (wide gap) versus glide (narrow gap).
Result under test: a shuffle cut severs 1 bond per surface atom, a glide cut 3;
a slip a/6<112> restores all bonds on the glide plane and none on the shuffle
plane, so only the glide plane has a low-energy planar fault.
Symbols: a cubic lattice constant, d bond length, gamma fault energy per area,
b_p partial Burgers length, mu shear modulus, nu Poisson ratio.
Slip is given in fractions of two in-plane lattice vectors at 60 degrees.
Classical energies: Stillinger-Weber silicon. Torsion: RHF on disilane.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.constants import e as charge, physical_constants
from pyscf import gto, scf

# Stillinger-Weber parameters for silicon
EPS, SIGMA = 2.1683, 2.0951                 # eV, angstrom
PA, PB, CUT, LAM, GAM = 7.049556277, 0.6022245584, 1.80, 21.0, 1.20
d = 2 ** (1 / 6) * SIGMA                    # minimum of the pair term
a = 4 * d / np.sqrt(3)
s = a / np.sqrt(2)
area = np.sqrt(3) * a * a / 4
cell = s * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
TO_J = charge * 1e20                        # eV/angstrom^2 to J/m^2
images = np.array([[i, j] for i in range(-2, 3) for j in range(-2, 3)])
n_c = np.array([-1, 0, 1])
LAYERS = 6
ideal_gaps = np.array([d, d / 3] * 3)
ideal_steps = np.array([[0, 0], [1 / 3, 1 / 3]] * 3)
SHUFFLE, GLIDE = 2, 3                       # index of the gap that slips
partial = np.array([1 / 3, 1 / 3])
perfect = np.array([1.0, 0.0])


def slipped(gap_index, shift):
    steps = ideal_steps.copy()
    steps[gap_index] += shift
    return steps


def neighbour_vectors(steps, gaps):
    """Vectors from every atom of the periodic stack to nearby atoms."""
    frac = np.vstack([np.zeros(2), np.cumsum(steps, axis=0)[:-1]])
    z = np.concatenate([[0.0], np.cumsum(gaps)[:-1]])
    df = (frac[None, :, None, :] - frac[:, None, None, :]
          + n_c[None, None, :, None] * steps.sum(axis=0))
    df = df - np.round(df)
    dz = z[None, :, None] - z[:, None, None] + n_c * gaps.sum()
    lateral = (df[..., None, :] + images) @ cell
    vec = np.empty(lateral.shape[:-1] + (3,))
    vec[..., :2] = lateral
    vec[..., 2] = dz[..., None]
    vec = vec.reshape(LAYERS, -1, 3)
    r = np.sqrt((vec ** 2).sum(axis=-1))
    r[r < 1e-9] = 99.0                      # an atom is not its own neighbour
    return vec, r, z


def energy(steps, gaps):
    """Total energy in eV; the angular sum is written with tensor moments."""
    vec, r, _ = neighbour_vectors(steps, gaps)
    x = np.minimum(r / SIGMA, CUT - 1e-6)
    inv = 1 / (x - CUT)
    pair = 0.5 * np.sum(PA * (PB / x ** 4 - 1) * np.exp(inv))
    g = np.exp(GAM * inv)
    u = vec / r[..., None]
    gu = g[..., None] * u
    tensor = np.matmul(gu.transpose(0, 2, 1), u)
    vector = gu.sum(axis=1)
    triple = 0.5 * LAM * (np.sum(tensor ** 2) + 2 / 3 * np.sum(vector ** 2)
                          + np.sum(g.sum(axis=1) ** 2) / 9
                          - 16 / 9 * np.sum(g ** 2))
    return EPS * (pair + triple)


E0 = energy(ideal_steps, ideal_gaps)
assert abs(E0 / LAYERS + 2 * EPS) < 1e-5


def direct_triple_energy(steps, gaps):
    """Plain sum over neighbour pairs, to check the tensor form."""
    vec, r, _ = neighbour_vectors(steps, gaps)
    total = 0.0
    for i in range(LAYERS):
        near = np.where(r[i] < CUT * SIGMA - 1e-5)[0]
        for m, j in enumerate(near):
            total += 0.5 * PA * (PB * (SIGMA / r[i, j]) ** 4 - 1) * np.exp(
                1 / (r[i, j] / SIGMA - CUT))
            for k in near[m + 1:]:
                cosine = vec[i, j] @ vec[i, k] / (r[i, j] * r[i, k])
                total += LAM * (cosine + 1 / 3) ** 2 * np.exp(
                    GAM / (r[i, j] / SIGMA - CUT)
                    + GAM / (r[i, k] / SIGMA - CUT))
    return EPS * total


trial = slipped(SHUFFLE, np.array([0.21, 0.13]))
assert abs(direct_triple_energy(trial, ideal_gaps)
           - energy(trial, ideal_gaps)) < 1e-7


def crossing(steps, gap_index):
    """Bonds of ideal length across the cut, and shortest distance across."""
    vec, r, z = neighbour_vectors(steps, ideal_gaps)
    plane = z[gap_index] + ideal_gaps[gap_index] / 2
    across = (z[:, None] < plane) & (z[:, None] + vec[..., 2] > plane)
    return int(np.sum(across & (abs(r - d) < 0.01))), r[across].min()


def count_pairs(steps, distance):
    vec, r, _ = neighbour_vectors(steps, ideal_gaps)
    return int(np.sum((abs(r - distance) < 0.01) & (vec[..., 2] > 0.01)))


names = {SHUFFLE: "shuffle", GLIDE: "glide"}
bonds, after, closest, cleave = {}, {}, {}, {}
for k in names:
    bonds[k], _ = crossing(ideal_steps, k)
    after[k], closest[k] = crossing(slipped(k, partial), k)
    opened = ideal_gaps.copy()
    opened[k] += 6.0
    cleave[k] = (energy(ideal_steps, opened) - E0) / area * TO_J
    assert abs(cleave[k] - bonds[k] * EPS / area * TO_J) < 1e-4
assert (bonds[SHUFFLE], bonds[GLIDE]) == (1, 3)
assert (after[SHUFFLE], after[GLIDE]) == (0, 3)
assert abs(closest[SHUFFLE] - np.sqrt(d * d + a * a / 6)) < 1e-8
wrong_sense, _ = crossing(slipped(GLIDE, -partial), GLIDE)
assert wrong_sense == 0

# The glide fault: shells 1 and 2 intact, new pairs at 5d/3
fault = slipped(GLIDE, partial)
_, r_fault, _ = neighbour_vectors(fault, ideal_gaps)
assert np.all(np.sum(abs(r_fault - d) < 0.01, axis=1) == 4)
assert np.all(np.sum(abs(r_fault - s) < 0.01, axis=1) == 12)
eclipsed = count_pairs(fault, 5 * d / 3)
assert count_pairs(ideal_steps, 5 * d / 3) == 0 and eclipsed == 2
gamma_sw_fault = (energy(fault, ideal_gaps) - E0) / area * TO_J
assert abs(gamma_sw_fault) < 1e-6


def relax(gap_index, shift, free_slip=False, lift=0.0):
    """Relax layer spacings, and the slip too if free_slip is true."""
    start = ideal_gaps.copy()
    start[gap_index] += lift
    bounds = [(g - 0.3, g + 0.3) for g in ideal_gaps]
    bounds[gap_index] = (0.5, ideal_gaps[gap_index] + 3.5)
    if free_slip:
        start = np.concatenate([4 * shift, start])
        bounds = [(4 * q - 4, 4 * q + 4) for q in shift] + bounds

    def objective(x):                       # scaled for short first steps
        q = x[:2] / 4 if free_slip else shift
        return 0.05 * (energy(slipped(gap_index, q), x[-LAYERS:]) - E0)

    res = minimize(objective, start, method="L-BFGS-B", bounds=bounds,
                   options=dict(eps=1e-6, ftol=1e-13, gtol=1e-6, maxiter=150))
    end = res.x[:2] / 4 if free_slip else shift
    return res.fun / 0.05 / area * TO_J, end


def gamma_relaxed(gap_index, shift):
    return min(relax(gap_index, shift, lift=h)[0] for h in (0.0, 0.5))


def slip_path(gap_index, end):
    t = np.linspace(0, 1, 13)
    curve = np.array([gamma_relaxed(gap_index, q * end) for q in t])
    length = np.linalg.norm(end @ cell)
    slope = np.max(np.gradient(curve, t * length)) * 10     # GPa
    return curve.max(), slope


barrier_sh, slope_sh = slip_path(SHUFFLE, perfect)
barrier_gl, slope_gl = slip_path(GLIDE, partial)
barrier_direct, _ = slip_path(GLIDE, perfect)
hollow = [gamma_relaxed(SHUFFLE, q * partial) for q in (1, -1)]
assert barrier_sh < barrier_gl < barrier_direct
assert slope_sh < slope_gl


def near(q, target):
    diff = q - target
    return np.linalg.norm((diff - np.round(diff)) @ cell) < 0.1


def minima(gap_index):
    found = []
    for i in range(4):
        for j in range(4):
            q0 = np.array([i / 4 + 0.08, j / 4 + 0.10])
            g, q = relax(gap_index, q0, free_slip=True, lift=0.3)
            if not any(near(q, p) and abs(g - h) < 0.02 for h, p in found):
                found.append((g, q))
    return sorted(found, key=lambda item: item[0])


LOW = 0.3                                   # J/m^2, dividing line for "low"
states = {k: minima(k) for k in names}
low = {k: [q for g, q in states[k] if g < LOW] for k in names}
assert low[SHUFFLE] and all(near(q, np.zeros(2)) for q in low[SHUFFLE])
assert any(near(q, partial) for q in low[GLIDE])
assert any(near(q, np.zeros(2)) for q in low[GLIDE])
assert all(near(q, partial) or near(q, np.zeros(2)) for q in low[GLIDE])


def disilane_energy(angle):
    """RHF/6-31G* energy in hartree; angle 0 is eclipsed, 60 staggered."""
    si_si, si_h = 2.34, 1.48
    atoms = [("Si", (0, 0, 0)), ("Si", (0, 0, si_si))]
    for k in range(3):
        for z, turn in ((-si_h / 3, 0), (si_si + si_h / 3, angle)):
            phi = np.radians(120 * k + turn)
            rho = si_h * np.sqrt(8) / 3
            atoms.append(("H", (rho * np.cos(phi), rho * np.sin(phi), z)))
    mol = gto.M(atom=atoms, basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    value = mf.kernel()
    assert mf.converged
    return value


hartree = physical_constants["Hartree energy in eV"][0]
torsion = (disilane_energy(0) - disilane_energy(60)) * hartree
gamma_torsion = eclipsed * torsion / area * TO_J
assert 0.02 < torsion < 0.10
assert gamma_torsion < min(hollow) / 3

# Splitting of a screw dislocation; rough elastic constants of silicon in GPa
c11, c12, c44 = 166.0, 64.0, 80.0
mu = (c11 - c12 + 3 * c44) / 5
lame = (c11 + 4 * c12 - 2 * c44) / 5
nu = lame / (2 * (lame + mu))
b_p = a / np.sqrt(6)
assert 2 * b_p ** 2 < s ** 2
strength = mu * b_p ** 2 * (2 - 3 * nu) / (8 * np.pi * (1 - nu))


def displacement(x, y, screw, edge):
    r2 = x * x + y * y
    theta = np.arctan2(y, x)
    ux = edge / (2 * np.pi) * (theta + x * y / (2 * (1 - nu) * r2))
    uy = -edge / (2 * np.pi) * ((1 - 2 * nu) / (4 * (1 - nu)) * np.log(r2)
                                + (x * x - y * y) / (4 * (1 - nu) * r2))
    return np.array([ux, uy, screw * theta / (2 * np.pi)])


# Force on partial 2 from the differentiated displacement field of partial 1
sep, h = 30.0, 1e-3
b_screw, b_edge = b_p * np.sqrt(3) / 2, b_p / 2
du_dy = (displacement(sep, h, b_screw, b_edge)
         - displacement(sep, -h, b_screw, b_edge)) / (2 * h)
du_dx = (displacement(sep + h, 0, b_screw, b_edge)
         - displacement(sep - h, 0, b_screw, b_edge)) / (2 * h)
force = mu * (du_dy[2] * b_screw - (du_dy[0] + du_dx[1]) * b_edge)
assert abs(force * sep / strength - 1) < 1e-5


def width_nm(gamma):                        # GPa angstrom^2 / (J/m^2)
    return strength * 1e9 * 1e-20 / gamma * 1e9


gamma_rough = 0.05                          # J/m^2, rough measured size
w_torsion, w_rough = width_nm(gamma_torsion), width_nm(gamma_rough)
w_shuffle = width_nm(min(hollow))
assert w_shuffle < 0.2 * b_p < w_torsion
mu_screw = np.sqrt(c44 * (c11 - c12) / 2)
softening_rate, hot, room = 1e-4, 1000.0, 300.0     # rough, per K

print(f"lattice constant a = {a:.4f} angstrom")
print(f"bond length d (wide gap) = {d:.4f} angstrom")
print(f"narrow gap d/3 = {d / 3:.4f} angstrom")
print(f"surface cell area = {area:.3f} angstrom^2")
print(f"energy per bond = {EPS:.4f} eV")
print(f"perfect Burgers length = {s:.4f} angstrom")
print(f"partial Burgers length = {b_p:.4f} angstrom")
for k in names:
    print(f"{names[k]}: bonds cut per surface atom = {bonds[k]}")
    print(f"{names[k]}: rigid cleavage energy, whole cut = {cleave[k]:.3f} J/m^2")
    print(f"{names[k]}: bonds present after partial slip = {after[k]}")
    print(f"{names[k]}: shortest distance after it = {closest[k]:.3f} angstrom")
print(f"glide, opposite sense: bonds after slip = {wrong_sense}")
print(f"second-neighbour distance = {s:.3f} angstrom")
print(f"potential cutoff = {CUT * SIGMA:.3f} angstrom")
print(f"new pair distance 5d/3 in glide fault = {5 * d / 3:.3f} angstrom")
print(f"eclipsed bond layers in glide fault = {eclipsed}")
print(f"glide fault energy, classical = {abs(gamma_sw_fault):.6f} J/m^2")
print(f"shuffle barrier, perfect slip = {barrier_sh:.3f} J/m^2")
print(f"glide barrier, partial slip = {barrier_gl:.3f} J/m^2")
print(f"glide barrier, direct perfect slip = {barrier_direct:.3f} J/m^2")
print(f"steepest slope on a coarse grid, shuffle = {slope_sh:.1f} GPa")
print(f"steepest slope on a coarse grid, glide partial = {slope_gl:.1f} GPa")
print(f"shuffle hollow, slip +1/3,+1/3: {hollow[0]:.3f} J/m^2")
print(f"shuffle hollow, slip -1/3,-1/3: {hollow[1]:.3f} J/m^2")
for k in names:
    print(f"{names[k]}: distinct end states of 16 searches = {len(states[k])}")
    for g, q in states[k][:3]:
        q = np.round(q, 3) % 1
        print(f"  slip ({q[0]:.3f}, {q[1]:.3f}), gamma = {abs(g):.3f} J/m^2")
print(f"disilane torsion energy, RHF/6-31G* = {torsion:.4f} eV")
print(f"glide fault energy from torsion = {gamma_torsion:.3f} J/m^2")
print(f"rough C11, C12, C44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"shear modulus = {mu:.1f} GPa, Poisson ratio = {nu:.3f}")
print(f"screw ribbon width, torsion estimate = {w_torsion:.2f} nm")
print(f"screw ribbon width at rough {gamma_rough} J/m^2 = {w_rough:.1f} nm")
print(f"formal width with shuffle hollow energy = {w_shuffle:.2f} nm")
print(f"anisotropic screw modulus = {mu_screw:.1f} GPa")
print(f"anisotropy effect on modulus = {100 * (mu_screw / mu - 1):.1f} %")
print(f"rough softening at {hot:.0f} K = {100 * softening_rate * (hot - room):.0f} %")
print("all good")
```

It prints:

```
lattice constant a = 5.4309 angstrom
bond length d (wide gap) = 2.3517 angstrom
narrow gap d/3 = 0.7839 angstrom
surface cell area = 12.772 angstrom^2
energy per bond = 2.1683 eV
perfect Burgers length = 3.8403 angstrom
partial Burgers length = 2.2172 angstrom
shuffle: bonds cut per surface atom = 1
shuffle: rigid cleavage energy, whole cut = 2.720 J/m^2
shuffle: bonds present after partial slip = 0
shuffle: shortest distance after it = 3.232 angstrom
glide: bonds cut per surface atom = 3
glide: rigid cleavage energy, whole cut = 8.160 J/m^2
glide: bonds present after partial slip = 3
glide: shortest distance after it = 2.352 angstrom
glide, opposite sense: bonds after slip = 0
second-neighbour distance = 3.840 angstrom
potential cutoff = 3.771 angstrom
new pair distance 5d/3 in glide fault = 3.919 angstrom
eclipsed bond layers in glide fault = 2
glide fault energy, classical = 0.000000 J/m^2
shuffle barrier, perfect slip = 0.870 J/m^2
glide barrier, partial slip = 3.090 J/m^2
glide barrier, direct perfect slip = 6.374 J/m^2
steepest slope on a coarse grid, shuffle = 7.9 GPa
steepest slope on a coarse grid, glide partial = 44.2 GPa
shuffle hollow, slip +1/3,+1/3: 1.101 J/m^2
shuffle hollow, slip -1/3,-1/3: 1.010 J/m^2
shuffle: distinct end states of 16 searches = 1
  slip (0.000, 0.000), gamma = 0.000 J/m^2
glide: distinct end states of 16 searches = 5
  slip (0.333, 0.333), gamma = 0.000 J/m^2
  slip (0.000, 0.000), gamma = 0.000 J/m^2
  slip (0.490, 0.677), gamma = 8.160 J/m^2
disilane torsion energy, RHF/6-31G* = 0.0467 eV
glide fault energy from torsion = 0.117 J/m^2
rough C11, C12, C44 = 166, 64, 80 GPa
shear modulus = 68.4 GPa, Poisson ratio = 0.217
screw ribbon width, torsion estimate = 1.97 nm
screw ribbon width at rough 0.05 J/m^2 = 4.6 nm
formal width with shuffle hollow energy = 0.23 nm
anisotropic screw modulus = 63.9 GPa
anisotropy effect on modulus = -6.6 %
rough softening at 1000 K = 7 %
all good
```
